# The Generalised Kohn Theorem for a Parabolic Quantum Dot

Before computing the far-infrared absorption of a quantum dot that holds several electrons, one must decide whether the calculation needs their mutual repulsion at all. If the bare confinement is quadratic, it does not: the line positions follow from one electron in the bare well. Level differences in a self-consistent potential, which repulsion has flattened, would give the wrong lines. If the confinement is not quadratic, a many-electron calculation is needed, and the size of the deviation decides how good it must be.

## The model

Atomic units are used in the algebra. The dot holds $N$ electrons of charge $-1$ and isotropic in-plane mass $m$. Vectors $\mathbf r_i=(x_i,y_i)$ lie in the plane, and a uniform magnetic field $B$ points along $+z$. With $\mathbf A(\mathbf r)=\tfrac{B}{2}(-y,x)$, the kinetic momentum is $\boldsymbol\pi_i=\mathbf p_i+\mathbf A(\mathbf r_i)$. The Hamiltonian is

$$
H=\sum_i\left[\frac{\boldsymbol\pi_i^2}{2m}+\frac{m\omega_0^2r_i^2}{2}+h_z(i)\right]+\sum_{i<j}v_{ij}+\mathbf E(t)\cdot\sum_i\mathbf r_i .\tag{1}
$$

Here $h_z$ contains vertical motion and any vertical confinement. The interaction $v_{ij}$ may depend on $z_i$ and $z_j$ in any way, but on the in-plane positions only through $\mathbf r_i-\mathbf r_j$. This admits Coulomb repulsion, and also screening by uniform planar layers. The last term is the energy of negative charges in the light's electric field, which is taken to be in the plane and uniform across the dot. Spin-orbit coupling is omitted. A uniform Zeeman term commutes with everything in (1), and the light does not flip spins, so it leaves the absorption energies alone.

## Separating the centre of mass

For any vectors $\mathbf a_i$ whose components commute between different electrons, expanding the squares gives

$$
\sum_{i<j}(\mathbf a_i-\mathbf a_j)^2=(N-1)\sum_i\mathbf a_i^2-\sum_{i\ne j}\mathbf a_i\cdot\mathbf a_j
=N\sum_i\mathbf a_i^2-\Big(\sum_i\mathbf a_i\Big)^2 .
$$

The second equality adds and subtracts $\sum_i\mathbf a_i^2$. Hence

$$
\sum_i\mathbf a_i^2=\frac1N\Big(\sum_i\mathbf a_i\Big)^2+\frac1N\sum_{i<j}(\mathbf a_i-\mathbf a_j)^2 .\tag{2}
$$

Define $\mathbf R=(X,Y)=\frac1N\sum_i\mathbf r_i$ and $\boldsymbol\Pi=\sum_i\boldsymbol\pi_i$. Applying (2) to $\boldsymbol\pi_i$ and to $\mathbf r_i$ turns (1) into $H=H_{\rm cm}(t)+H_{\rm rel}$, with

$$
H_{\rm cm}=\frac{\boldsymbol\Pi^2}{2Nm}+\frac{Nm\omega_0^2\mathbf R^2}{2}+N\mathbf E(t)\cdot\mathbf R,\tag{3}
$$

$$
H_{\rm rel}=\sum_{i<j}\left[\frac{(\boldsymbol\pi_i-\boldsymbol\pi_j)^2}{2Nm}+\frac{m\omega_0^2(\mathbf r_i-\mathbf r_j)^2}{2N}+v_{ij}\right]+\sum_ih_z(i).\tag{4}
$$

The light is in (3) and the repulsion is in (4). It remains to show that the two parts are independent, since components of $\boldsymbol\pi_i$ do not commute with each other:

$$
[\pi_{ix},\pi_{iy}]=\tfrac B2[p_{ix},x_i]-\tfrac B2[y_i,p_{iy}]=-iB .\tag{5}
$$

This number is the same for every electron. Therefore

$$
[\Pi_x,\pi_{iy}-\pi_{jy}]=-iB+iB=0,
$$

and the same cancellation occurs with $x$ and $y$ exchanged. Similarly $[\Pi_x,x_i-x_j]=-i+i=0$ and $[X,\pi_{ix}-\pi_{jx}]=(i-i)/N=0$. Every centre-of-mass operator thus commutes with every in-plane relative operator, and also with the vertical ones, so $[H_{\rm cm}(t),H_{\rm rel}]=0$.

Because $\mathbf A$ is linear, $\boldsymbol\Pi=\mathbf P+N\mathbf A(\mathbf R)$ with $\mathbf P=\sum_i\mathbf p_i$, while $\boldsymbol\pi_i-\boldsymbol\pi_j=\mathbf p_i-\mathbf p_j+\mathbf A(\mathbf r_i-\mathbf r_j)$. The two Hamiltonians act on separate variables, and energy eigenstates can be chosen as products. Exchanging electrons leaves $\mathbf R$ unchanged, so the relative and spin factor carries the whole antisymmetry. The Pauli principle puts no restriction on the centre-of-mass factor.

Let $U_{\rm cm}(t)$ be the evolution operator generated by (3). The full evolution operator is

$$
U(t)=U_{\rm cm}(t)\,e^{-iH_{\rm rel}t}.\tag{6}
$$

Indeed, differentiation gives $i\dot U=H_{\rm cm}U+U_{\rm cm}H_{\rm rel}e^{-iH_{\rm rel}t}=(H_{\rm cm}+H_{\rm rel})U$, where $H_{\rm rel}$ was moved through $U_{\rm cm}$. For a relative observable $O$, the factor $U_{\rm cm}$ cancels in $U^\dagger OU$, leaving $e^{iH_{\rm rel}t}Oe^{-iH_{\rm rel}t}$. The relative motion proceeds as if there were no light. No weak-field approximation was made, so within this model the statement holds for any pulse.

## The two frequencies

The motion of $\mathbf R$ follows from Heisenberg's equation, $\dot O=i[H,O]$ for an operator without explicit time dependence. We need

$$
[\Pi_a,R_b]=-i\delta_{ab},\qquad [\Pi_x,\Pi_y]=-iNB=-iNm\omega_c,\qquad \omega_c=B/m .
$$

The first commutator gives $\dot{\mathbf R}=\boldsymbol\Pi/(Nm)$. For the force along $x$, the kinetic term contributes

$$
\frac{i}{2Nm}[\Pi_y^2,\Pi_x]=\frac{i}{2Nm}\,2iNm\omega_c\Pi_y=-\omega_c\Pi_y .
$$

The corresponding term along $y$ is $+\omega_c\Pi_x$. Adding the forces from the well and the light, then dividing by $Nm$, gives

$$
\ddot X=-\omega_c\dot Y-\omega_0^2X-\frac{E_x}{m},\qquad
\ddot Y=\omega_c\dot X-\omega_0^2Y-\frac{E_y}{m}.\tag{7}
$$

The number $N$ has cancelled: the total charge, total mass and total spring constant all grow in proportion to it. With $Z=X+iY$ and $\mathcal E=E_x+iE_y$, these equations combine into

$$
\ddot Z=i\omega_c\dot Z-\omega_0^2Z-\mathcal E/m .\tag{8}
$$

Without light, $Z\propto e^{i\omega t}$ requires $\omega^2-\omega_c\omega-\omega_0^2=0$. The roots are $\omega_+$ and $-\omega_-$, where

$$
\omega_\pm=\Omega\pm\frac{\omega_c}{2},\qquad
\Omega=\sqrt{\omega_0^2+\frac{\omega_c^2}{4}} .\tag{9}
$$

Seen from $+z$, the upper mode turns anticlockwise, as a free electron does in this field, and the lower mode turns clockwise. At $B=0$ both equal $\omega_0$. For $\omega_c\gg\omega_0$, expanding the root gives $\omega_+\simeq\omega_c+\omega_0^2/\omega_c$ and $\omega_-\simeq\omega_0^2/\omega_c$. The first becomes cyclotron motion, and the second a slow drift around the well. When the confinement vanishes, the upper line is at $\omega_c$.

Equation (9) also gives $\omega_+\omega_-=\omega_0^2$ and $\omega_+-\omega_-=\omega_c$. Under the assumptions above, a measured pair of lines therefore determines the bare confinement and, at known $B$, the mass. It does not determine $N$.

### An elliptic dot

If the well has frequencies $\omega_x$ and $\omega_y$, (2) can be applied to each component separately, so the separation survives. In (7), $\omega_0^2$ becomes $\omega_x^2$ in the first equation and $\omega_y^2$ in the second. For free motion $X=X_0e^{-i\omega t}$, $Y=Y_0e^{-i\omega t}$,

$$
(\omega_x^2-\omega^2)X_0=i\omega\omega_cY_0,\qquad
(\omega_y^2-\omega^2)Y_0=-i\omega\omega_cX_0 .
$$

Eliminating the amplitudes gives

$$
\omega^4-(\omega_x^2+\omega_y^2+\omega_c^2)\omega^2+\omega_x^2\omega_y^2=0 .\tag{10}
$$

Ellipticity moves the lines but does not make them depend on $N$ or on repulsion.

## What is absorbed

To find the absorbed energy, return to the round dot and write (3) in ladder operators. Expanding $\boldsymbol\Pi^2$ with $\boldsymbol\Pi=\mathbf P+N\mathbf A(\mathbf R)$, the part without light is

$$
H^0_{\rm cm}=\frac{\mathbf P^2}{2Nm}+\frac{Nm\Omega^2\mathbf R^2}{2}+\frac{\omega_c}{2}L,\qquad L=XP_y-YP_x .\tag{11}
$$

The magnetic term quadratic in $\mathbf R$, $Nm\omega_c^2\mathbf R^2/8$, has been absorbed in $\Omega^2$. Let $l^2=1/(m\Omega)$. The oscillator of mass $Nm$ then has length $l/\sqrt N$. Define

$$
A_x=\frac{1}{\sqrt2}\left(\frac{\sqrt N X}{l}+\frac{il P_x}{\sqrt N}\right),\qquad
A_\pm=\frac{A_x\mp iA_y}{\sqrt2},
$$

and $A_y$ in the same way as $A_x$. Then $[A_\pm,A_\pm^\dagger]=1$, and the two kinds commute. Multiplying out the definitions gives

$$
A_+^\dagger A_++A_-^\dagger A_-=A_x^\dagger A_x+A_y^\dagger A_y,
$$

$$
A_+^\dagger A_+-A_-^\dagger A_-=i(A_y^\dagger A_x-A_x^\dagger A_y)=L .
$$

Inserting both in (11),

$$
H^0_{\rm cm}=\omega_+A_+^\dagger A_++\omega_-A_-^\dagger A_-+\Omega .\tag{12}
$$

The position sum, which is the dipole apart from the charge's sign, is

$$
D=\sum_i(x_i+iy_i)=NZ=\sqrt N\,l\,(A_-+A_+^\dagger).\tag{13}
$$

In the ground state of the dot $A_\pm|0\rangle=0$, because both frequencies are positive. Therefore $D|0\rangle=\sqrt N\,lA_+^\dagger|0\rangle$ and $D^\dagger|0\rangle=\sqrt N\,lA_-^\dagger|0\rangle$. Each sense of circular polarisation reaches one excited state, with strength

$$
|\langle f_+|D|0\rangle|^2=|\langle f_-|D^\dagger|0\rangle|^2=Nl^2 .\tag{14}
$$

For a pulse of any strength, the coupling in (3) is $\tfrac12(\mathcal E^*D+\mathcal ED^\dagger)$. Using (12) and (13),

$$
i\dot A_+=\omega_+A_++\tfrac12\sqrt N\,l\,\mathcal E^*,\qquad
i\dot A_-=\omega_-A_-+\tfrac12\sqrt N\,l\,\mathcal E .
$$

The first has the solution

$$
A_+(t)=e^{-i\omega_+t}\left[A_+(0)-\frac{i\sqrt N\,l}{2}\int_0^t\mathcal E^*(s)e^{i\omega_+s}ds\right],
$$

and the second is solved in the same way. The light only adds a number to each operator. Let the dot start in a thermal state, or in any mixture that is a function of the field-free $H$. Then $\langle A_\pm(0)\rangle=0$, since $A_\pm$ changes the energy, and the cross terms vanish. With $\hat{\mathcal E}(\omega)=\int\mathcal E(s)e^{-i\omega s}ds$ taken over the pulse, the energy gained is

$$
\Delta E=\frac{Nl^2}{4}\left[\omega_+|\hat{\mathcal E}(\omega_+)|^2+\omega_-|\hat{\mathcal E}(-\omega_-)|^2\right].\tag{15}
$$

The absorption samples the pulse at two frequencies and nowhere else. This proves the theorem for every $N$, interaction strength and temperature within the model. The amount absorbed does depend on $N$, in direct proportion at fixed $l$. For a strictly free limit, $B=0$ and $\omega_0\to0$, (15) becomes $N|\hat{\mathcal E}(0)|^2/(2m)$, the kinetic energy that an impulse gives to $N$ free electrons.

## A dot with one, two and three electrons

Take rough GaAs-like values: $m=0.067$ electron masses, relative permittivity 12.9, $\hbar\omega_0=4$ meV and $B=2$ T. The cyclotron energy is $\hbar\omega_c=3.456$ meV. Thus

$$
\hbar\Omega=\sqrt{4^2+3.456^2/4}\ \text{meV}=4.357\ \text{meV},
$$

$$
\hbar\omega_\pm=(4.357\pm1.728)\ \text{meV}=6.085\ \text{and}\ 2.629\ \text{meV}.
$$

The corresponding frequencies are 1.471 and 0.636 THz. The length is $l=16.16$ nm, so (14) gives a strength of 261 nm² per electron.

Repulsion is not weak here: its scale $e^2/(4\pi\varepsilon l)$, with $\varepsilon$ the static permittivity, is 6.91 meV, larger than $\hbar\Omega$. The energies were computed by configuration interaction, that is, by diagonalising the Hamiltonian in a finite basis of Slater determinants. For electrons confined strictly to the plane, repulsion raises the calculated ground energy from 8.71 to 15.06 meV for $N=2$, and from 15.70 to 30.84 meV for $N=3$. Yet for $N=1$, 2 and 3 the calculated lines stay at 6.085 and 2.629 meV, while the strengths are 261, 522 and 783 nm².

With repulsion, these ground energies are upper bounds set by the finite basis. The converged two-electron value is 15.00 meV, and the three-electron energy still falls by 0.04 meV when the basis is enlarged from seven to nine oscillator quanta. The lines carry no such error. The initial basis was cut at nine total quanta, the final one at ten. Total quanta are the sum of centre-of-mass and relative quanta. One extra centre-of-mass quantum therefore leaves the same relative space available, and the remaining error in the relative energy cancels from the difference.

The strong-field statement (6) was tested on two electrons on a line, in oscillator units, with repulsion $1/\sqrt{(x_1-x_2)^2+1}$. They started in a product of Gaussians and felt a force $0.5\sin t\,\sin^2(\pi t/12)$ each for a time 12. The centre moved by up to 1.43 and stayed within $1.3\times10^{-4}$ of the classical path. The light changed $\langle(x_1-x_2)^2\rangle$ by at most $1.2\times10^{-11}$. With an added potential $0.02x^4$ per electron, that change rose to 0.465.

## How a quartic wall breaks the theorem

Let the well be multiplied by $1+r^2/R_w^2$, which adds $\kappa\sum_ir_i^4$ with $\kappa=m\omega_0^2/(2R_w^2)$. Write $\mathbf r_i=\mathbf R+\mathbf s_i$, where $\sum_i\mathbf s_i=0$. Then

$$
\sum_ir_i^4=NR^4+\sum_i\left[4(\mathbf R\cdot\mathbf s_i)^2+2R^2s_i^2\right]+4\mathbf R\cdot\sum_i\mathbf s_is_i^2+\sum_is_i^4 .\tag{16}
$$

The middle terms couple the two motions, so the proof fails. Their effect on the lines can be found to first order in $\kappa$. Take a ground state with definite relative angular momentum. Its average of $s_{ia}s_{ib}$, summed over electrons, is isotropic, so the square bracket averages to $4R^2\langle\sum_is_i^2\rangle$. The term odd in $\mathbf R$ averages to zero, and the last term is the same before and after absorption. One centre-of-mass quantum raises $\langle R^2\rangle$ from $l^2/N$ to $2l^2/N$, and $\langle R^4\rangle$ from $2l^4/N^2$ to $6l^4/N^2$. Both lines therefore shift by

$$
\delta=\kappa\left[\frac{4l^4}{N}+\frac{4l^2}{N}\Big\langle\sum_is_i^2\Big\rangle\right]
=4\kappa l^2\langle r^2\rangle,\qquad
\langle r^2\rangle=\frac1N\Big\langle\sum_ir_i^2\Big\rangle .\tag{17}
$$

The last step uses $\langle\sum_ir_i^2\rangle=N\langle R^2\rangle+\langle\sum_is_i^2\rangle$ with $N\langle R^2\rangle=l^2$. If a line splits, (17) gives the first-order shift of its strength-weighted mean. This happens to the upper line whenever the relative state has angular momentum $-1$. Its mirror state with $+1$ lies $\omega_c$ higher, and $\omega_-+\omega_c=\omega_+$, so an upper quantum on the $-1$ state is degenerate with a lower quantum on the $+1$ state. The term $4(\mathbf R\cdot\mathbf s_i)^2$ contains $(Z^\dagger)^2(s_{ix}+is_{iy})^2$, which couples the two. With repulsion, there is in general no further degeneracy. To first order the upper line then becomes two components of equal strength, placed symmetrically about (17), while the lower line stays single. To this order, the line reports the mean square radius of the electron cloud, which depends on both $N$ and repulsion.

For $R_w=100$ nm, with all other settings fixed, (17) gives 0.19 meV for one electron, where $\langle r^2\rangle=l^2$. Configuration interaction gives 0.178 meV for the shift of the mean; the difference comes from higher orders in $\kappa$. With repulsion, the shifts of the mean for two and three electrons are 0.25 and 0.34 meV. These means agree for the upper and lower lines to the printed precision, as (17) suggests. Without repulsion, the three-electron mean shift is 0.233 meV. The three-electron ground state has angular momentum $-1$, so with repulsion its upper line is a doublet around the mean, whose splitting has not been computed here. Without repulsion, further relative states are degenerate with the final states, and the term odd in $\mathbf R$ couples them too. To first order the upper line then has two unequal components: one with two thirds of the strength, offset from the mean by $-4\kappa l^4/3\approx-0.06$ meV, and one with one third, offset by $+8\kappa l^4/3\approx+0.13$ meV. The lower line also splits in that case.

Repulsion increases the shift because it enlarges the cloud. Let $T$, $V$ and $C$ be the ground-state averages of $\sum p_i^2/2m$, $\sum m\Omega^2r_i^2/2$ and the Coulomb energy. Stretching all lengths by $s$ changes the energy to $T/s^2+s^2V+C/s$ plus a constant. Stationarity at $s=1$ requires $V=T+C/2$, or $V=(T+V)/2+C/4$. At fixed angular momentum, $T+V$ cannot lie below its value without repulsion, so $V$, and with it $\langle r^2\rangle$, must increase. The three-electron ground states with and without repulsion both have angular momentum $-1$, so the argument applies to them.

## Use for a real dot

A confinement energy of a few meV and a field of a few tesla are in the regime of gated GaAs dots, but the parameters here are rough and describe no particular device. The assumption to question first is the shape of the well. The chosen wall moves the strength-weighted means of the three-electron lines by 0.34 meV, which is 6% of the upper energy and 13% of the lower, and it also splits the upper line. Going from one to three electrons changes the shift by about 0.16 meV. A softer or harder edge will give other values, and non-planar gates can also make the interaction depend on more than $\mathbf r_i-\mathbf r_j$.

The other corrections estimated here are smaller for these settings, provided $m$ is read as the in-plane mass of the occupied vertical subband. Confinement energies of 3.8 and 4.2 meV along the two axes move each line by 0.012 meV, by (10). Band nonparabolicity makes the mass grow with energy. A two-band estimate, $\mathcal T=\epsilon(1+\epsilon/E_g)$ with $\mathcal T$ the parabolic kinetic energy, $\epsilon$ the corrected one and a gap $E_g=1500$ meV, lowers the one-electron upper line by 0.03 meV when only in-plane kinetic energy is counted. Vertical confinement adds to $\mathcal T$: with 30 meV of vertical kinetic energy the same rule makes the in-plane mass about 4% heavier than the band-edge value and lowers that line by 0.19 meV in all. The added part acts mainly as a change of $m$, so it moves the lines without coupling the two motions, but it is comparable with the wall shift. The vacuum wavelength at that line is 204 μm. Even for light travelling in the plane, the phase changes by only 0.007 rad across $4l$. A rough spin-orbit coefficient of 0.5 meV nm sets a scale $ma^2/\hbar^2$, with $a$ the coefficient, of $2\times10^{-4}$ meV; this is a scale, not a calculated line shift.

At 4.2 K, $kT=0.36$ meV and the Boltzmann factor of one lower-mode quantum is $7\times10^{-4}$, so the centre of mass is almost always in its ground state. The relative motion need not be. For two electrons in the parabolic well, the lowest triplet lies only about 0.36 meV above the singlet ground state before the Zeeman term is added; with $g\approx-0.44$ its lowest component is at 0.31 meV, and the triplet holds about half the population at this temperature. In the parabolic model this does not matter, by (15). In a quartic well, the occupied relative states have different radii and hence different line shifts: for the wall above, the triplet's mean shift is 0.30 meV against 0.25 meV for the singlet, and its upper line is split by about 0.2 meV because its angular momentum is $-1$. The shifts quoted above for two and three electrons are therefore ground-state values; a comparison with a measurement at 4.2 K would need a thermal average, which has not been computed here.

## Numbers as computed

```
mass 0.067 m_e; relative permittivity 12.9
confinement 4.00 meV; field 2.0 T
cyclotron energy 3.4558 meV; hbar W 4.3572 meV
oscillator length l 16.156 nm
Coulomb scale e^2/(4 pi eps l) 6.909 meV
upper line 6.0851 meV = 1.4714 THz
lower line 2.6294 meV = 0.6358 THz
B 0 T: upper 4.0000, lower 4.0000 meV
B 1 T: upper 4.9562, lower 3.2283 meV
B 4 T: upper 8.7418, lower 1.8303 meV
Parabolic dot, configuration interaction:
N 1 repulsion off: L 0, ground 4.36 meV
N 1 repulsion on: L 0, ground 4.36 meV
  lines 6.0851, 2.6294 meV; strength 261.0 nm^2
N 2 repulsion off: L 0, ground 8.71 meV
N 2 repulsion on: L 0, ground 15.06 meV
  lines 6.0851, 2.6294 meV; strength 522.0 nm^2
N 3 repulsion off: L -1, ground 15.70 meV
N 3 repulsion on: L -1, ground 30.84 meV
  lines 6.0851, 2.6294 meV; strength 783.0 nm^2
N 3 ground energy, basis two quanta smaller 30.88 meV
two-electron check energy 3.0102 hartree (closed form 3)
Quartic wall: well times (1 + r^2/R^2), R 100 nm
N 1 repulsion on: shifts upper 0.178, lower 0.178 meV
N 2 repulsion on: shifts upper 0.253, lower 0.253 meV
N 3 repulsion on: shifts upper 0.343, lower 0.343 meV
N 3 repulsion off: shifts upper 0.233, lower 0.233 meV
N 3 upper shift, basis two quanta smaller 0.345 meV
Driven pair on a line, oscillator units:
largest centre displacement 1.429
largest departure from classical path 1.3e-04
light-induced change of <(x1-x2)^2> 1.2e-11
same with quartic term 0.02 x^4 0.465
Other neglected effects:
elliptic well 3.80, 4.20 meV: lines 6.0967, 2.6178 meV
band gap used 1500 meV; one-electron upper-line shift -0.0286 meV
vacuum wavelength at upper line 203.7 um
largest light phase across 4 l 0.0072 rad
spin-orbit 0.5 meV nm: scale m a^2/hbar^2 2.2e-04 meV
kT at 4.2 K 0.3619 meV; exp(-lower line/kT) 7.0e-04
```
